**KLL Auger lines in LS, intermediate and jj coupling**

The program finds five lines in LS coupling, nine in intermediate coupling and six in jj coupling for a closed 1s²2s²2p⁶ shell with one initial 1s hole. It diagonalizes the six-electron L-shell Hamiltonian in 28 determinants and computes rates from explicit Coulomb matrix elements. The parameters are the 2s–2p hole-energy gap, the Slater integrals F2 and G1, the 2p spin-orbit constant zeta, and the relative radial amplitudes A, D, E, B0 and B2; they are round model values, not neon data. Assertions compare all energies and rates with separate two-hole formulas and check the LS selection rule for each term. They also check that the total rate is the same in the three schemes, that mixing between the L-shell configurations leaves the counts of five and nine unchanged, and that weak borrowed intensity grows as zeta squared. The output shows zero rate for 2p4 3P in LS coupling and for 2p4 3P1 in intermediate coupling. Changing the 1s–2p1/2 radial factor by 10 % opens that last level, with about 0.01 % of the total rate, and gives ten lines.

## Verification by program

```python
"""KLL Auger lines of a closed 1s2 2s2 2p6 shell with one initial 1s hole.

Result under test: the final term 2p4 3P is forbidden in LS coupling, and the
number of lines is 5 (LS), 9 (intermediate) and 6 (jj coupling).
Energies come from six-electron determinants; rates come from explicit Coulomb
matrix elements. Both are compared with two-hole formulas.

gap  : 2s hole energy minus mean 2p hole energy (eV)
F2   : 2p-2p Slater integral (eV);  G1 : 2s-2p exchange integral (eV)
zeta : 2p spin-orbit constant (eV), one-electron operator zeta*l.s
A    : radial amplitude for two 2s holes, emitted s wave
D, E : direct and exchange amplitudes for 2s and 2p holes, emitted p wave
B0,B2: amplitudes for two 2p holes, emitted s and d wave
Common F0 integrals only shift all final energies and are left out.
Rates are in the common unit (radial amplitude)^2, averaged over initial spin.
"""
from functools import lru_cache
from itertools import combinations, product
import numpy as np
from sympy.physics.wigner import gaunt

gap, F2, G1, zeta = 40.0, 10.0, 9.0, 2.0
A, D, E, B0, B2 = 0.8, 1.0, 1.2, 0.5, 1.5


@lru_cache(maxsize=None)
def angular(k, l1, m1, l2, m2):
    """Matrix element of the Racah-normalized harmonic C_k,(m1-m2)."""
    q = m1 - m2
    if abs(q) > k:
        return 0.0
    value = float(gaunt(l1, k, l2, -m1, q, m2))
    return (-1) ** abs(m1) * np.sqrt(4 * np.pi / (2 * k + 1)) * value


def coulomb_angle(k, p, q, r, s):
    """Angular and spin factor of <p q|1/r12|r s> for multipole k."""
    if p[2] != r[2] or q[2] != s[2] or p[1] + q[1] != r[1] + s[1]:
        return 0.0
    sign = (-1) ** abs(p[1] - r[1])
    return (sign * angular(k, p[0], p[1], r[0], r[1])
            * angular(k, q[0], q[1], s[0], s[1]))


# Spin orbitals are (l, m, spin projection).
shell = [(l, m, s) for l in (0, 1) for m in range(-l, l + 1)
         for s in (0.5, -0.5)]
n = len(shell)
full = 2 ** n - 1
pairs = list(combinations(range(n), 2))
dets = [full - 2 ** a - 2 ** b for a, b in pairs]
position = {d: i for i, d in enumerate(dets)}


def act(det, operations):
    """Apply (orbital, create?) operations in the order given."""
    sign = 1
    for orbital, create in operations:
        occupied = (det >> orbital) & 1
        if occupied == create:
            return 0, 0
        if bin(det & (2 ** orbital - 1)).count("1") % 2:
            sign = -sign
        det ^= 2 ** orbital
    return sign, det


def many_body(basis, one, two=None):
    """Matrix of a one-body plus two-body operator among determinants."""
    index = {d: i for i, d in enumerate(basis)}
    terms = [(one[p, q], [(q, 0), (p, 1)]) for p, q in np.argwhere(one)]
    if two is not None:
        terms += [(0.5 * two[p, q, r, s], [(r, 0), (s, 0), (q, 1), (p, 1)])
                  for p, q, r, s in np.argwhere(two)]
    terms = [(c, [(int(i), t) for i, t in ops]) for c, ops in terms]
    matrix = np.zeros((len(basis), len(basis)))
    for j, det in enumerate(basis):
        for coefficient, ops in terms:
            sign, new = act(det, ops)
            if sign and new in index:
                matrix[index[new], j] += sign * coefficient
    return matrix


Lz = np.diag([float(o[1]) for o in shell])
Sz = np.diag([o[2] for o in shell])
Lp, Sp = np.zeros((n, n)), np.zeros((n, n))
for i, j in product(range(n), repeat=2):
    a, b = shell[i], shell[j]
    if a[0] == b[0] and a[2] == b[2] and a[1] == b[1] + 1:
        Lp[i, j] = np.sqrt(b[0] * (b[0] + 1) - b[1] * (b[1] + 1))
    if a[:2] == b[:2] and a[2] == b[2] + 1:
        Sp[i, j] = 1.0
spin_orbit = Lz @ Sz + 0.5 * (Lp @ Sp.T + Lp.T @ Sp)
is_s = np.diag([float(o[0] == 0) for o in shell])
is_p = np.eye(n) - is_s
p_half = (0.5 * is_p - spin_orbit) / 1.5     # projector on 2p1/2


def square(z_part, raising):
    z, up = many_body(dets, z_part), many_body(dets, raising)
    return up.T @ up + z @ z + z


L_squared, S_squared = square(Lz, Lp), square(Sz, Sp)
J_squared = square(Lz + Sz, Lp + Sp)
holes_L1 = 2 * np.eye(len(dets)) - many_body(dets, is_s)
holes_L2 = 2 * np.eye(len(dets)) - many_body(dets, p_half)


def final_ion(f2, g1, so, mixing=False):
    """Energies relative to the closed shell; mixing = configuration mixing."""
    two = np.zeros((n, n, n, n))
    for p, q, r, s in product(range(n), repeat=4):
        o = [shell[i] for i in (p, q, r, s)]
        if mixing or o[0][0] + o[1][0] == o[2][0] + o[3][0]:
            two[p, q, r, s] = (g1 * coulomb_angle(1, *o)
                               + f2 * coulomb_angle(2, *o))
    mean = np.einsum("abcb->ac", two) - np.einsum("abbc->ac", two)
    one = -gap * is_s - mean + so * spin_orbit
    closed = many_body([full], one, two)[0, 0]
    energies, vectors = np.linalg.eigh(many_body(dets, one, two))
    return energies - closed, vectors


# All waves up to f are offered, with nonzero radial amplitudes for each;
# only the angular integrals decide which of them are reached.
waves = [(l, m, s) for l in range(4) for m in range(-l, l + 1)
         for s in (0.5, -0.5)]
radial = {(0, 0, 0): A, (1, 0, 1): D, (0, 1, 1): E,
          (1, 1, 0): B0, (1, 1, 2): B2}
# Indices: wave, filled 1s spin, electron emitted, electron filling 1s.
direct = np.zeros((len(waves), 2, n, n))
for w, wave in enumerate(waves):
    for t, spin in enumerate((0.5, -0.5)):
        for a, b in product(range(n), repeat=2):
            la, lb = shell[a][0], shell[b][0]
            direct[w, t, a, b] = (radial.get((la, lb, wave[0]), 1.0)
                * coulomb_angle(lb, wave, (0, 0, spin), shell[a], shell[b]))


def amplitudes(j_change=0.0):
    """j_change: relative change of the 1s-2p1/2 radial factor."""
    tensor = direct @ (np.eye(n) + j_change * p_half)
    result = np.zeros((len(waves) * 2, len(dets)))
    for a, b in product(range(n), repeat=2):
        sign, det = act(full, [(a, 0), (b, 0)])
        if sign:
            result[:, position[det]] += sign * tensor[:, :, a, b].ravel()
    return result


def levels(ion, amplitude):
    """Group equal energies and return their properties and total rates."""
    energies, vectors = ion
    rates = 0.5 * np.sum((amplitude @ vectors) ** 2, axis=0)
    cuts = np.where(np.diff(energies) > 1e-6)[0] + 1
    groups = []
    for g in np.split(np.arange(len(energies)), cuts):
        v = vectors[:, g]

        def average(operator):
            return np.trace(v.T @ operator @ v) / len(g)

        def number(operator):
            return (-1 + np.sqrt(max(0.0, 1 + 4 * average(operator)))) / 2

        groups.append(dict(E=energies[g].mean(), W=rates[g].sum(), g=len(g),
                           L=number(L_squared), S=number(S_squared),
                           J=number(J_squared), triplet=average(S_squared) / 2,
                           n1=average(holes_L1), n2=average(holes_L2)))
    return groups


def count(groups):
    return sum(x["W"] > 1e-12 for x in groups)


def compare(groups, expected):
    found = np.array([(x["E"], x["W"]) for x in groups])
    assert found.shape == np.array(expected).shape
    assert np.allclose(found, sorted(expected), atol=1e-8)


normal = amplitudes()
ls = levels(final_ion(F2, G1, 0.0), normal)
mid = levels(final_ion(F2, G1, zeta), normal)
jj = levels(final_ion(0.0, 0.0, zeta), normal)

# LS coupling: energies, rates and the selection rule.
W_ss = A ** 2
W_1P, W_3P = 1.5 * (D + E / 3) ** 2, 4.5 * (D - E / 3) ** 2
W_1S, W_1D = B0 ** 2 / 3, 2 * B2 ** 2 / 3
compare(ls, [(2 * gap, W_ss), (gap + G1 / 3, W_1P), (gap - G1 / 3, W_3P),
             (0.4 * F2, W_1S), (0.04 * F2, W_1D), (-0.2 * F2, 0.0)])
for x in ls:
    ion_parity = (-1) ** round(x["n1"])
    allowed = (-1) ** round(x["L"]) == ion_parity
    assert allowed == (x["W"] > 1e-12)
    assert x["g"] == round((2 * x["L"] + 1) * (2 * x["S"] + 1))

# Intermediate coupling: two-hole matrices in the order singlet, triplet.
expected = [(2 * gap, W_ss), (gap - G1 / 3 + zeta, W_3P / 9),
            (gap - G1 / 3 - zeta / 2, 5 * W_3P / 9),
            (-0.2 * F2 + zeta / 2, 0.0)]
blocks = [
    (0.4 * F2, -0.2 * F2 + zeta, np.sqrt(2) * zeta, W_1S, 0.0),
    (0.04 * F2, -0.2 * F2 - zeta / 2, zeta / np.sqrt(2), W_1D, 0.0),
    (gap + G1 / 3, gap - G1 / 3 + zeta / 2, zeta / np.sqrt(2),
     W_1P, W_3P / 3)]
for singlet, triplet, coupling, w_singlet, w_triplet in blocks:
    e, c = np.linalg.eigh([[singlet, coupling], [coupling, triplet]])
    expected += [(e[i], c[0, i] ** 2 * w_singlet + c[1, i] ** 2 * w_triplet)
                 for i in range(2)]
compare(mid, expected)
dark = [x for x in mid if x["W"] < 1e-12]
assert len(mid) == 10 and len(dark) == 1
assert round(dark[0]["J"]) == 1 and abs(dark[0]["triplet"] - 1) < 1e-9
assert round(dark[0]["n1"]) == 0

# jj coupling: sums of subshell hole energies and recoupled rates.
e1, e2, e3 = gap, zeta, -zeta / 2
compare(jj, [(2 * e1, W_ss), (e1 + e2, (W_1P + W_3P) / 3),
             (e1 + e3, 2 * (W_1P + W_3P) / 3), (2 * e2, W_1S / 3),
             (e2 + e3, 2 * W_1D / 3), (2 * e3, 2 * W_1S / 3 + W_1D / 3)])

assert (count(ls), count(mid), count(jj)) == (5, 9, 6)
total = sum(x["W"] for x in ls)
for groups in (mid, jj):
    assert abs(sum(x["W"] for x in groups) - total) < 1e-9

# Configuration mixing must leave the LS and intermediate counts unchanged.
mixed_ls = levels(final_ion(F2, G1, 0.0, True), normal)
mixed_mid = levels(final_ion(F2, G1, zeta, True), normal)
assert (count(mixed_ls), count(mixed_mid)) == (5, 9)
assert abs(mixed_ls[-1]["E"] - ls[-1]["E"]) > 0.01


def borrowed(so):
    """Rate of the mainly triplet levels with two 2p holes."""
    return sum(x["W"] for x in levels(final_ion(F2, G1, so), normal)
               if round(x["n1"]) == 0 and x["triplet"] > 0.5)


# Quadratic growth; the allowance covers the next order in zeta/F2.
weak_ratio = borrowed(0.02) / borrowed(0.01)
assert abs(weak_ratio - 4) < 0.08

# A j-dependent radial factor opens the remaining level.
ion_mid = final_ion(F2, G1, zeta)


def tenth(change):
    groups = levels(ion_mid, amplitudes(change))
    rate = next(x["W"] for x in groups if abs(x["E"] - dark[0]["E"]) < 1e-7)
    return count(groups), rate, sum(x["W"] for x in groups)


change = 0.1
ten_count, ten_rate, ten_total = tenth(change)
assert ten_count == 10
assert abs(tenth(2 * change)[1] / ten_rate - 4) < 1e-6

print(f"Model: gap = {gap:.1f} eV, F2 = {F2:.1f} eV, G1 = {G1:.1f} eV, "
      f"zeta = {zeta:.1f} eV")
print(f"Relative radial amplitudes: A = {A}, D = {D}, E = {E}, "
      f"B0 = {B0}, B2 = {B2}")
print(f"Final-ion states: {len(dets)}; levels: {len(mid)}; terms: {len(ls)}")
print(f"Total rate, same in all three couplings: {total:.4f} relative units")
print("Energies: final ion, from two mean 2p holes; a higher value means")
print("an equally lower Auger-electron kinetic energy.")
print("LS coupling: configuration, term, energy, share of total rate")
configuration = ["2s2 2p4", "2s1 2p5", "2s0 2p6"]
for x in ls:
    term = f"{round(2 * x['S'] + 1)}{'SPD'[round(x['L'])]}"
    print(f"  {configuration[round(x['n1'])]} {term}: {x['E']:8.3f} eV, "
          f"{100 * x['W'] / total:7.3f} %")
print("Intermediate coupling: main level, energy, share, triplet weight")
for x in mid:
    J = round(x["J"])
    name = f"3P{J}" if x["triplet"] > 0.5 else f"1{'SPD'[J]}{J}"
    print(f"  {configuration[round(x['n1'])]} {name}: {x['E']:8.3f} eV, "
          f"{100 * x['W'] / total:7.3f} %, {abs(x['triplet']):.4f}")
print(f"Subshell hole energies: L1 {e1:.1f} eV, L2 {e2:.1f} eV, "
      f"L3 {e3:.1f} eV")
print("jj coupling: hole pair, energy, share of total rate")
for x in jj:
    n1, n2 = round(x["n1"]), round(x["n2"])
    name = "L1" * n1 + "L2" * n2 + "L3" * (2 - n1 - n2)
    print(f"  {name}: {x['E']:8.3f} eV, {100 * x['W'] / total:7.3f} %")
print(f"Number of lines: LS {count(ls)}, intermediate {count(mid)}, "
      f"jj {count(jj)}")
print(f"With configuration mixing: LS {count(mixed_ls)}, "
      f"intermediate {count(mixed_mid)}")
print(f"2p4 triplet share at zeta = {zeta:.1f} eV: "
      f"{100 * borrowed(zeta) / total:.3f} %")
print(f"2p4 triplet share at zeta = 0.1 eV: "
      f"{100 * borrowed(0.1) / total:.4f} %")
print(f"Triplet rate ratio, zeta 0.02 eV to 0.01 eV: {weak_ratio:.3f}")
print(f"1s-2p1/2 radial factor changed by {100 * change:.0f} %: "
      f"{ten_count} lines")
print(f"Share of 2p4 3P1 after that change: "
      f"{100 * ten_rate / ten_total:.4f} %")
print("every check passed")
```

It prints:

```
Model: gap = 40.0 eV, F2 = 10.0 eV, G1 = 9.0 eV, zeta = 2.0 eV
Relative radial amplitudes: A = 0.8, D = 1.0, E = 1.2, B0 = 0.5, B2 = 1.5
Final-ion states: 28; levels: 10; terms: 6
Total rate, same in all three couplings: 6.7833 relative units
Energies: final ion, from two mean 2p holes; a higher value means
an equally lower Auger-electron kinetic energy.
LS coupling: configuration, term, energy, share of total rate
  2s2 2p4 3P:   -2.000 eV,   0.000 %
  2s2 2p4 1D:    0.400 eV,  22.113 %
  2s2 2p4 1S:    4.000 eV,   1.229 %
  2s1 2p5 3P:   37.000 eV,  23.882 %
  2s1 2p5 1P:   43.000 eV,  43.342 %
  2s0 2p6 1S:   80.000 eV,   9.435 %
Intermediate coupling: main level, energy, share, triplet weight
  2s2 2p4 3P2:   -3.511 eV,   2.557 %, 0.8844
  2s2 2p4 3P0:   -1.464 eV,   0.260 %, 0.7887
  2s2 2p4 3P1:   -1.000 eV,   0.000 %, 1.0000
  2s2 2p4 1D2:    0.911 eV,  19.556 %, 0.1156
  2s2 2p4 1S0:    5.464 eV,   0.969 %, 0.2113
  2s1 2p5 3P2:   36.000 eV,  13.268 %, 1.0000
  2s1 2p5 3P1:   37.628 eV,  10.254 %, 0.9352
  2s1 2p5 3P0:   39.000 eV,   2.654 %, 1.0000
  2s1 2p5 1P1:   43.372 eV,  41.049 %, 0.0648
  2s0 2p6 1S0:   80.000 eV,   9.435 %, 0.0000
Subshell hole energies: L1 40.0 eV, L2 2.0 eV, L3 -1.0 eV
jj coupling: hole pair, energy, share of total rate
  L3L3:   -2.000 eV,   8.190 %
  L2L3:    1.000 eV,  14.742 %
  L2L2:    4.000 eV,   0.410 %
  L1L3:   39.000 eV,  44.816 %
  L1L2:   42.000 eV,  22.408 %
  L1L1:   80.000 eV,   9.435 %
Number of lines: LS 5, intermediate 9, jj 6
With configuration mixing: LS 5, intermediate 9
2p4 triplet share at zeta = 2.0 eV: 2.816 %
2p4 triplet share at zeta = 0.1 eV: 0.0191 %
Triplet rate ratio, zeta 0.02 eV to 0.01 eV: 3.984
1s-2p1/2 radial factor changed by 10 %: 10 lines
Share of 2p4 3P1 after that change: 0.0114 %
every check passed
```
